# Exclusion-violating intermediate states cancel between Z and vacuum diagrams: a program that tests the result

```python
"""
Result under test: the second-order energy of an electron added to a filled
Dirac sea is the same whether exclusion is imposed on all intermediate states,
or ignored in connected and vacuum diagrams alike, because the exclusion-
violating vacuum bubble and the Z diagram cancel.

Symbols (atomic units inside, eV and angstrom in print):
  e[p], v[p,q]  one-electron energies and perturbation matrix elements
  sea           filled negative levels;  a = level of the added electron
  M = c^2       rest energy;  q = 2 pi / L  wave number of V0 cos(q x)
  G(w)          integral of (T - t) exp(i w t) over 0 < t < T
"""
import numpy as np
from scipy import constants as sc

EV = sc.physical_constants["Hartree energy in eV"][0]
ANG = sc.physical_constants["Bohr radius"][0] * 1e10
c = 1.0 / sc.fine_structure
M = c**2

length_ang, v0_ev, light_path_ang = 0.02, 10000.0, 0.08
L, V0 = length_ang / ANG, v0_ev / EV
T = light_path_ang / ANG / c
q = 2 * np.pi / L


def ring_model(kmax):
    """Levels of the free Dirac ring, sea first, and V by quadrature."""
    npts = 64
    x = np.arange(npts) * L / npts
    energies, waves = [], []
    for branch in (0, 1):
        for k in range(-kmax, kmax + 1):
            h = np.array([[M, c * k * q], [c * k * q, -M]])
            w, u = np.linalg.eigh(h)
            energies.append(w[branch])
            wave = np.outer(u[:, branch], np.exp(1j * k * q * x))
            waves.append(wave.ravel() / np.sqrt(npts))
    waves = np.array(waves)
    potential = np.tile(V0 * np.cos(q * x), 2)
    return np.array(energies), waves.conj() @ (potential * waves).T


def annihilators(nmodes):
    """Jordan-Wigner matrices on the full Fock space."""
    lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    ops = []
    for p in range(nmodes):
        op = np.eye(1)
        for j in range(nmodes):
            factor = parity if j < p else lower if j == p else np.eye(2)
            op = np.kron(op, factor)
        ops.append(op)
    return ops


def one_body(matrix, ops):
    n = len(ops)
    return sum(matrix[i, j] * (ops[i].T @ ops[j])
               for i in range(n) for j in range(n))


def basis_index(occupied, nmodes):
    return sum(2**(nmodes - 1 - p) for p in occupied)


def fock_second_order(h0, vop, state):
    """Sum over true Fock states, where exclusion is automatic."""
    e0, column = np.diag(h0).real, vop[:, state]
    total = 0.0
    for k in range(len(e0)):
        if k != state and abs(column[k]) > 1e-9:
            total += abs(column[k])**2 / (e0[state] - e0[k])
    return total


def one_electron_sum(e, v, a, levels):
    return sum(abs(v[p, a])**2 / (e[a] - e[p]) for p in levels if p != a)


def quadratic_part(f, s):
    """Coefficient of s^2 of an even function, quartic term removed."""
    return (16 * (f(s) - f(0)) - (f(2 * s) - f(0))) / (12 * s * s)


# ---- six-level Dirac sea model -------------------------------------------
e, v = ring_model(1)
sea, positive, a = [0, 1, 2], [3, 4, 5], 4
ops = annihilators(6)
h0, vop = one_body(np.diag(e), ops), one_body(v, ops)
vac, plus = basis_index(sea, 6), basis_index(sea + [a], 6)

e2_vac = fock_second_order(h0, vop, vac)
e2_plus = fock_second_order(h0, vop, plus)
delta = e2_plus - e2_vac
particle = one_electron_sum(e, v, a, positive)
z_part = one_electron_sum(e, v, a, sea)
blocked = sum(abs(v[a, n])**2 / (e[n] - e[a]) for n in sea)
bubbles = sum(abs(v[r, n])**2 / (e[n] - e[r]) for n in sea for r in positive)
assert np.isclose(e2_vac, bubbles, rtol=1e-9)
assert np.isclose(e2_plus, particle + bubbles - blocked, rtol=1e-9)
assert np.isclose(e2_plus, particle + z_part + bubbles, rtol=1e-9)
assert np.isclose(delta, particle + z_part, rtol=1e-9)

# closed forms for the cosine potential
Eq = np.sqrt(M**2 + (c * q)**2)
assert np.isclose(particle, -V0**2 * (Eq + M) / (4 * Eq * (Eq - M)), rtol=1e-9)
assert np.isclose(z_part, V0**2 * (Eq - M) / (4 * Eq * (Eq + M)), rtol=1e-9)
assert np.isclose(delta, -V0**2 / q**2, rtol=1e-9)

# ---- exact many-body diagonalization -------------------------------------
number = np.rint(np.diag(one_body(np.eye(6), ops))).astype(int)


def ground_energy(n, s):
    pick = np.where(number == n)[0]
    return np.linalg.eigvalsh((h0 + s * vop)[np.ix_(pick, pick)])[0]


delta_diag = quadratic_part(
    lambda s: ground_energy(4, s) - ground_energy(3, s), 1.0)
assert np.isclose(delta_diag, delta, rtol=1e-5)  # sixth order remains

# ---- Schroedinger electron in the same potential -------------------------
kk = np.arange(-3, 4)
hop = V0 / 2 * (np.eye(7, k=1) + np.eye(7, k=-1))
schroedinger = quadratic_part(
    lambda s: np.linalg.eigvalsh(np.diag((kk * q)**2 / 2) + s * hop)[0], 1.0)
assert np.isclose(schroedinger, delta, rtol=1e-5)
assert abs(particle / schroedinger - 1) > 0.01

# ---- signs of the two violating pairings, isolated by distinct labels ----
vacuum = np.zeros(64)
vacuum[vac] = 1.0
A, B, N = ops[a], ops[5], ops[1]
bubble_sign = vacuum @ B @ (N.T @ A) @ (A.T @ N) @ B.T @ vacuum
z_sign = vacuum @ A @ (N.T @ B) @ (A.T @ N) @ B.T @ vacuum
same_label = vacuum @ A @ (N.T @ A) @ (A.T @ N) @ A.T @ vacuum
assert np.isclose(bubble_sign, 1) and np.isclose(z_sign, -1)
assert np.isclose(same_label, bubble_sign + z_sign)

# ---- finite-time forward amplitudes --------------------------------------
def amplitude_ratio(s):
    w, u = np.linalg.eigh(h0 + s * vop)
    amp = [np.sum(abs(u[i])**2 * np.exp(-1j * (w - h0[i, i].real) * T))
           for i in (plus, vac)]
    return amp[0] / amp[1]


nodes, weights = np.polynomial.legendre.leggauss(120)
times, weights = (nodes + 1) * T / 2, weights * T / 2


def G(w):
    return np.sum(weights * (T - times) * np.exp(1j * w * times))


ratio2 = quadratic_part(amplitude_ratio, 0.1)
forward = -sum(abs(v[a, r])**2 * G(e[a] - e[r]) for r in positive)
z_amp = sum(abs(v[a, n])**2 * G(e[n] - e[a]) for n in sea)
feynman = forward + z_amp
retarded = forward - sum(abs(v[a, n])**2 * G(e[a] - e[n]) for n in sea)
assert abs(ratio2 - feynman) < 1e-9
assert abs(ratio2 - retarded) > 1e-6

# part linear in T: slope over a long time, oscillations are bounded
def G_closed(w, t):
    return 1j * t / w - (np.exp(1j * w * t) - 1) / w**2


for w in (e[a] - e[3], e[0] - e[a]):
    assert np.isclose(G(w), G_closed(w, T), rtol=1e-9)
long_t = 1e5 * T
long_amp = -sum(abs(v[a, r])**2 * G_closed(e[a] - e[r], long_t)
                for r in positive if r != a)
long_z = sum(abs(v[a, n])**2 * G_closed(e[n] - e[a], long_t) for n in sea)
long_ret = -sum(abs(v[a, n])**2 * G_closed(e[a] - e[n], long_t) for n in sea)
assert np.isclose(1j * (long_amp + long_z) / long_t, delta, rtol=1e-4)
assert np.isclose(1j * (long_amp + long_ret) / long_t, delta, rtol=1e-4)

# ---- larger sea: vacuum energy changes, added-electron energy does not ---
def allowed_sum(en, vm, occupied):
    empty = [p for p in range(len(en)) if p not in occupied]
    return sum(abs(vm[r, i])**2 / (en[i] - en[r])
               for i in occupied for r in empty)


e_big, v_big = ring_model(6)
sea_big = list(range(13))
vac_big = allowed_sum(e_big, v_big, sea_big)
delta_big = allowed_sum(e_big, v_big, sea_big + [19]) - vac_big
assert np.isclose(delta_big, delta, rtol=1e-8)
assert abs(vac_big / e2_vac - 1) > 0.01

# ---- generic levels and couplings, one and two added electrons -----------
rng = np.random.default_rng(7)
eg = np.array([-3.1, -2.2, -1.0, 1.3, 2.1, 3.4])
raw = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
vg = raw + raw.conj().T
h0g, vopg = one_body(np.diag(eg), ops), one_body(vg, ops)
base = fock_second_order(h0g, vopg, vac)
single = [one_electron_sum(eg, vg, p, range(6)) for p in (3, 4)]
one = fock_second_order(h0g, vopg, basis_index(sea + [3], 6)) - base
two = fock_second_order(h0g, vopg, basis_index(sea + [3, 4], 6)) - base
assert np.isclose(one, single[0], rtol=1e-9)
assert np.isclose(two, sum(single), rtol=1e-9)

# ---- numbers for the text ------------------------------------------------
def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


def show_amp(label, z):
    print(f"{label}: {z.real:.6e} {z.imag:+.6e} i (dimensionless)")


show("Ring length L", length_ang, "angstrom", 3)
show("Potential amplitude V0", v0_ev, "eV", 1)
show("Wave number q", q / ANG, "1/angstrom", 4)
show("Rest energy M", M * EV, "eV", 1)
show("c q", c * q * EV, "eV", 1)
show("Level energy E at k = +-q", Eq * EV, "eV", 1)
show("Coupling |v| of a to one positive level", abs(v[3, a]) * EV)
show("Coupling |v| of a to one sea level at +-q", abs(v[0, a]) * EV)
show("Gap E - M", (Eq - M) * EV, "eV", 1)
show("Gap E + M", (Eq + M) * EV, "eV", 1)
show("E2 of vacuum, six levels", e2_vac * EV)
show("E2 of sea plus electron, exclusion imposed", e2_plus * EV)
show("Particle part of connected diagrams", particle * EV)
show("Z part of connected diagrams", z_part * EV)
show("Violating vacuum bubbles", blocked * EV)
show("Sum of violating terms", abs(blocked + z_part) * EV)
show("Vacuum bubbles still allowed beside a", (bubbles - blocked) * EV)
show("Added-electron energy Delta E2", delta * EV)
show("Delta E2 in atomic units", delta, "hartree", 5)
show("Delta E2 from many-body diagonalization", delta_diag * EV)
show("Schroedinger second-order energy", schroedinger * EV)
show("Wrong energy with Z deleted", particle * EV)
show("Error of wrong energy", (particle - delta) * EV)
show("Relative error of wrong energy", 100 * (particle / delta - 1), "%", 2)
show("Pairing sign, bubble", bubble_sign, "(dimensionless)", 0)
show("Pairing sign, Z", z_sign, "(dimensionless)", 0)
show("Full matrix element, same label", abs(same_label), "(dimensionless)", 0)
show("Light path c T", light_path_ang, "angstrom", 3)
show_amp("Second-order amplitude ratio, exact evolution", ratio2)
show_amp("Feynman prescription", feynman)
show_amp("Retarded prescription", retarded)
show_amp("Z amplitude", z_amp)
show("E2 of vacuum, 26 levels", vac_big * EV)
show("Delta E2, 26 levels", delta_big * EV)
show("Generic model, one added electron", one, "model units")
show("Generic model, two added electrons", two, "model units")
show("Generic model, sum of one-electron energies", sum(single), "model units")
print("checks complete")
```

Running it gives:

```
Ring length L: 0.020 angstrom
Potential amplitude V0: 10000.0 eV
Wave number q: 314.1593 1/angstrom
Rest energy M: 510999.0 eV
c q: 619921.0 eV
Level energy E at k = +-q: 803381.6 eV
Coupling |v| of a to one positive level: 4522.2507 eV
Coupling |v| of a to one sea level at +-q: 2132.8969 eV
Gap E - M: 292382.6 eV
Gap E + M: 1314380.5 eV
E2 of vacuum, six levels: -13.8445 eV
E2 of sea plus electron, exclusion imposed: -146.8126 eV
Particle part of connected diagrams: -139.8903 eV
Z part of connected diagrams: 6.9223 eV
Violating vacuum bubbles: -6.9223 eV
Sum of violating terms: 0.0000 eV
Vacuum bubbles still allowed beside a: -6.9223 eV
Added-electron energy Delta E2: -132.9681 eV
Delta E2 in atomic units: -4.88649 hartree
Delta E2 from many-body diagonalization: -132.9678 eV
Schroedinger second-order energy: -132.9680 eV
Wrong energy with Z deleted: -139.8903 eV
Error of wrong energy: -6.9223 eV
Relative error of wrong energy: 5.21 %
Pairing sign, bubble: 1 (dimensionless)
Pairing sign, Z: -1 (dimensionless)
Full matrix element, same label: 0 (dimensionless)
Light path c T: 0.080 angstrom
Second-order amplitude ratio, exact evolution: -1.059405e-04 +5.704225e-03 i (dimensionless)
Feynman prescription: -1.059405e-04 +5.704225e-03 i (dimensionless)
Retarded prescription: -1.269314e-04 +5.704225e-03 i (dimensionless)
Z amplitude: 1.049547e-05 -2.800129e-04 i (dimensionless)
E2 of vacuum, 26 levels: -15.0236 eV
Delta E2, 26 levels: -132.9681 eV
Generic model, one added electron: -7.4747 model units
Generic model, two added electrons: 8.8702 model units
Generic model, sum of one-electron energies: 8.8702 model units
checks complete
```
